**The Füchtbauer–Ladenburg relation for the emission cross-section**

The spontaneous emission spectrum of a laser transition, together with its radiative rate, fixes the cross-section for stimulated emission. The derivation counts the modes of the host, compares spontaneous with stimulated emission in one mode, and converts the result to a spectrum recorded against wavelength.

**Premises and conventions**

Frequency ν is in cycles per second, and λ = c/ν is the vacuum wavelength. The following is assumed.

(a) The host is transparent, non-magnetic and optically isotropic, with real refractive index n(ν). Its group index is n_g = n + ν dn/dν, taken positive.

(b) Averaged over the emitters, each transition emits spontaneously at equal rates into all modes of a given frequency, whatever their direction and polarisation. The stimulated rate per photon is likewise the same for all these modes.

(c) The field is weak enough for the stimulated rate to be proportional to the photon number.

(d) The ratio of stimulated to spontaneous emission in a mode, found below for sharp levels, holds at each frequency within a broadened line.

The coefficient A₂₁ is the number of photons emitted spontaneously per second and per excited emitter on the transition 2 → 1. The line shape g(ν) distributes these photons over frequency:

A₂₁ g(ν) dν = photons per second in dν, ∫ g(ν) dν = 1. (1)

Thus g(ν) is weighted by photon number, not by power. The emission cross-section σₑ(ν) is defined through a beam of photon flux Φ (photons per area and time) at frequency ν:

stimulated emission rate per excited emitter = σₑ(ν) Φ. (2)

**Step 1: density of modes**

In a cube of volume V with periodic boundary conditions, one wavevector occupies the volume (2π)³/V in k-space. With two polarisations, the number of modes per volume with wavenumber below k is

2 · (4πk³/3)/(2π)³ = k³/(3π²).

Inserting k = 2πnν/c gives 8πn³ν³/(3c³). Its derivative with respect to ν is the number of modes per volume and frequency interval. Since d(nν)/dν = n_g,

M(ν) = 8πn²n_gν²/c³. (3)

The group velocity follows from the same dispersion relation:

v_g = 2π dν/dk = c/n_g. (4)

**Step 2: Einstein relations**

Consider two sharp levels with degeneracies d₁ and d₂, populations N₁ and N₂, and energy difference hν. In thermal equilibrium at temperature T, let u be the radiation energy per volume and frequency interval. Upward and downward rates balance:

N₁B₁₂u = N₂(A₂₁ + B₂₁u). (5)

The Boltzmann law gives N₁/N₂ = (d₁/d₂) exp(y), with y = hν/(k_BT). Solving (5) for u,

u = A₂₁ / [B₁₂(d₁/d₂) exp(y) − B₂₁].

Planck's law assigns each mode the mean photon number q̄ = 1/(exp(y) − 1), so that

u = M hν/(exp(y) − 1).

The coefficients do not depend on T, and the two expressions must agree at every T. Comparing the terms with and without exp(y) in the denominators gives

d₁B₁₂ = d₂B₂₁, A₂₁/B₂₁ = M hν. (6)

The stimulated rate per excited emitter in the thermal field is therefore

B₂₁u = A₂₁u/(M hν) = q̄ A₂₁. (7)

Every mode at this frequency holds the same mean photon number q̄. By premise (b), the spontaneous and the stimulated rates are both shared equally among these modes. In each mode the stimulated rate is thus q̄ times the spontaneous rate. By premise (c), a mode holding q photons then has a stimulated rate equal to q times its spontaneous rate.

**Step 3: cross-section**

By premise (d), this rule is now applied at a frequency ν within a broadened line. The interval dν contains M(ν)V dν modes, which share the spontaneous rate A₂₁g(ν) dν equally. One mode receives

s(ν) = A₂₁g(ν)/[M(ν)V]. (8)

Let one travelling-wave mode hold q photons. Their density is q/V and they move at the group velocity, so the flux is Φ = qv_g/V. The stimulated rate in this mode is q s(ν). Definition (2) gives

σₑ(ν) = q s(ν)/Φ = A₂₁g(ν)/[M(ν)v_g].

The photon number and the volume have cancelled. Inserting (3) and (4) also cancels the group index:

**σₑ(ν) = c²A₂₁g(ν)/(8πn²ν²) = λ²A₂₁g(ν)/(8πn²).** (9)

The index in (9) is the phase index at frequency ν, even in a dispersive host.

**Step 4: levels made of several sublevels**

Let the upper level consist of sublevels i that hold fixed fractions fᵢ of its population, and the lower level of sublevels j. Relation (9) applies to each pair, with rate Aᵢⱼ, shape gᵢⱼ and cross-section σᵢⱼ. Multiplying by fᵢ and summing over i and j gives (9) again, now with

σₑ = Σ fᵢσᵢⱼ, A₂₁ = Σ fᵢAᵢⱼ, A₂₁g = Σ fᵢAᵢⱼgᵢⱼ.

Here σₑ refers to one emitter in the upper level as a whole, and g describes the complete band.

**Step 5: from a power spectrum to the cross-section**

Let I(λ) be the spontaneously emitted power per interval of vacuum wavelength, known up to a constant factor and free of reabsorption. A photon carries the energy hc/λ, so the photon number per wavelength interval is proportional to λI(λ). Normalisation over the band gives

g(ν)|dν| = λI(λ) dλ / ∫ λ′I(λ′) dλ′.

Since |dν/dλ| = c/λ²,

g(ν) = λ³I(λ) / [c ∫ λ′I(λ′) dλ′]. (10)

The unknown constant factor in I cancels.

The radiative lifetime τ_rad of the upper level is defined by 1/τ_rad = Σ A₂ₘ, summed over all lower levels m. The branching ratio of the band is β = A₂₁/Σ A₂ₘ, hence

A₂₁ = β/τ_rad. (11)

If non-radiative decay adds a rate W, the population decays with the lifetime τ given by 1/τ = 1/τ_rad + W. The radiative quantum efficiency is then η = τ/τ_rad, and A₂₁ = βη/τ.

Inserting (10) and (11) into (9) yields the Füchtbauer–Ladenburg relation in wavelength form:

**σₑ(λ) = βλ⁵I(λ) / [8πcn²τ_rad ∫ λ′I(λ′) dλ′].** (12)

The fifth power has three sources: λ² from the mode density in (9), λ² from the change of variable, and λ from the conversion of power to photon number.

**Step 6: Lorentzian line**

For a single line centred at ν₀, with full width at half maximum Δν ≪ ν₀, take

g(ν) = (Δν/2π) / [(ν − ν₀)² + (Δν/2)²]. (13)

This shape is normalised when the frequency integral is extended to the whole real axis. At ν₀ it has the value 2/(πΔν). With λ₀ = c/ν₀, relation (9) gives the cross-section at line centre:

σₑ(ν₀) = λ₀²A₂₁/(4π²n²Δν). (14)

If the line carries a fraction w of the photons of a band, and no other line of the band contributes at ν₀, then g(ν₀) = 2w/(πΔν). The right-hand side of (14) is then multiplied by w.

**Numerical illustration: a model of the Nd:YAG band**

Consider a model of the ⁴F3/2 → ⁴I11/2 band of Nd:YAG. All its parameters are assumed: a line centre at λ₀ = 1064 nm, an upper-level lifetime τ = 2.3 × 10⁻⁴ s with purely radiative decay, so that τ_rad = τ, an index n = 1.8 and a branching ratio β = 0.55 for the band. The line at λ₀ is Lorentzian with Δν = 1.5 × 10¹¹ Hz. It carries the fraction w = 0.2 of the band's photons, and the other lines are assumed to contribute nothing at its centre.

The spontaneous rate on the whole band follows from (11):

A₂₁ = β/τ = 2390 s⁻¹.

The line shape of the band at the line centre is

g(ν₀) = 2w/(πΔν) = 8.49 × 10⁻¹³ s.

Relation (9) then gives

σₑ(ν₀) = λ₀²A₂₁g(ν₀)/(8πn²) = **2.82 × 10⁻¹⁹ cm²**.

In the wavelength form, the same line has

λ₀I(λ₀)/∫ λI(λ) dλ = g(ν₀)c/λ₀² = 0.225 nm⁻¹,

where the integral covers the whole band. Inserting this ratio into (12) returns the same cross-section. It is the value for one ion in the upper level of this model, averaged over the sublevels.